# Metal atoms near the surface of a 2 nm oxide nanoparticle: verification in Python

```python
"""Fraction of metal atoms near the surface of a small oxide sphere.

Result under test: F = 1 - (1 - t/R)^3, about two thirds for R = 1 nm, t = 0.3 nm.
R: radius of the sphere bounding the metal centres (nm)
t: depth of the near-surface shell (nm)
n: mean number density of metal atoms (1/nm^3)
Independent checks: flat-slice volumes, atom counts in spheres cut from an
fcc metal lattice at random positions, quadrature and random points.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
R = 1.0
t = 0.3
n = 30.0
oxygen_edge = 0.1
ligand_shell = 0.3
sigma = 0.1


def shell_fraction(radius, depth):
    return 1.0 - (1.0 - depth / radius) ** 3


def slice_volume(radius):
    """Volume of a sphere as a sum of flat circular slices."""
    return quad(lambda z: np.pi * (radius**2 - z**2), -radius, radius)[0]


def slice_fraction(radius, depth):
    return 1.0 - slice_volume(radius - depth) / slice_volume(radius)


BASIS = np.array([[0, 0, 0], [0, 0.5, 0.5], [0.5, 0, 0.5], [0.5, 0.5, 0]])
CELLS = np.array([[i, j, k] for i in range(-3, 4)
                  for j in range(-3, 4) for k in range(-3, 4)])
SITES = (CELLS[:, None, :] + BASIS[None, :, :]).reshape(-1, 3)
NEIGHBOURS = np.array([v for v in SITES
                       if abs(np.dot(v, v) - 0.5) < 1e-9])
assert len(NEIGHBOURS) == 12


def cut_spheres(density, outer, inner, trials=4000):
    """Count atoms in spheres with random centres in the lattice cell.

    Columns: all atoms, atoms beyond the inner radius, atoms lacking a
    metal neighbour, atoms beyond the inner radius lacking a neighbour.
    """
    cell = (4.0 / density) ** (1.0 / 3.0)
    counts = np.zeros((trials, 4))
    for row, centre in enumerate(rng.random((trials, 3))):
        position = cell * (SITES - centre)
        distance = np.linalg.norm(position, axis=1)
        inside = distance <= outer
        position, distance = position[inside], distance[inside]
        around = position[:, None, :] + cell * NEIGHBOURS[None, :, :]
        exposed = (np.linalg.norm(around, axis=2) > outer).any(axis=1)
        near = distance > inner
        counts[row] = (len(distance), near.sum(), exposed.sum(),
                       (near & exposed).sum())
    return counts


# Main fraction from slices, for several sizes
F = shell_fraction(R, t)
for radius in (0.5, 1.0, 1.5, 2.5):
    assert abs(shell_fraction(radius, t) - slice_fraction(radius, t)) < 1e-10
assert abs(F - 2.0 / 3.0) < 0.02

# Atom numbers and fraction from discrete lattices of two densities
N_total = n * 4.0 * np.pi * R**3 / 3.0
N_near = N_total * F
counts = cut_spheres(n, R, R - t)
mean = counts.mean(axis=0)
assert abs(mean[0] - N_total) < 0.01 * N_total
assert abs(mean[1] / mean[0] - F) < 0.005
other = cut_spheres(20.0, R, R - t).mean(axis=0)
assert abs(other[1] / other[0] - F) < 0.005
single = counts[:, 1] / counts[:, 0]
assert single.std() < 0.1

# Does the geometric shell pick out atoms with missing neighbours?
exposed_all = mean[2] / mean[0]
exposed_near = mean[3] / mean[1]
exposed_deep = (mean[2] - mean[3]) / (mean[0] - mean[1])
assert exposed_near > 0.9 and exposed_deep < 0.3
assert abs(exposed_all - F) < 0.1

# Thin-shell estimate, inversion and sensitivity
thin = 3.0 * t / R
assert thin > slice_fraction(R, t) + 0.1
t_two_thirds = R * (1.0 - 3.0 ** (-1.0 / 3.0))
root = brentq(lambda d: slice_fraction(R, d) - 2.0 / 3.0, 0.01, 0.9)
assert abs(root - t_two_thirds) < 1e-8
slope = 3.0 * (R - t) ** 2 / R**3
step = 1e-4
numeric = (slice_fraction(R, t + step) - slice_fraction(R, t - step)) / (2 * step)
assert abs(numeric - slope) < 1e-6

# Quoted diameter reaches beyond the last metal centres
F_oxygen = 1.0 - ((R - t) / (R - oxygen_edge)) ** 3
m = cut_spheres(n, R - oxygen_edge, R - t).mean(axis=0)
assert abs(m[1] / m[0] - F_oxygen) < 0.005

# Quoted diameter includes the ligand shell
R_core = R - ligand_shell
F_ligand = shell_fraction(R_core, t)
m = cut_spheres(n, R_core, R_core - t).mean(axis=0)
assert abs(m[1] / m[0] - F_ligand) < 0.005

# Gaussian spread of radii, weighted by atoms
F_spread = 1.0 - (((R - t) ** 3 + 3 * (R - t) * sigma**2)
                  / (R**3 + 3 * R * sigma**2))
def weight(r):
    return np.exp(-0.5 * ((r - R) / sigma) ** 2)


low, high = R - 7 * sigma, R + 7 * sigma
deep_sum = quad(lambda r: weight(r) * (r - t) ** 3, low, high, points=[R])[0]
all_sum = quad(lambda r: weight(r) * r**3, low, high, points=[R])[0]
assert abs(1.0 - deep_sum / all_sum - F_spread) < 1e-6

# Cube of equal volume, checked with random points
edge = (4.0 * np.pi / 3.0) ** (1.0 / 3.0) * R
F_cube = 1.0 - (1.0 - 2.0 * t / edge) ** 3
points = edge * rng.random((500000, 3))
face_distance = np.minimum(points, edge - points).min(axis=1)
assert abs(np.mean(face_distance < t) - F_cube) < 0.004
assert F_cube > F

cell = (4.0 / n) ** (1.0 / 3.0)
print(f"Diameter: {2 * R:.1f} nm; radius: {R:.1f} nm")
print(f"Shell depth: {t:.1f} nm; deep radius: {R - t:.1f} nm")
print(f"Metal density: {n:.0f} per nm^3")
print(f"Sphere volume: {slice_volume(R):.3f} nm^3")
print(f"Deep volume: {slice_volume(R - t):.3f} nm^3")
print(f"Metal atoms, total: {N_total:.1f}")
print(f"Metal atoms, near surface: {N_near:.1f}")
print(f"Metal atoms, deep: {N_total - N_near:.1f}")
print(f"Deep fraction: {1 - F:.3f}")
print(f"Near-surface fraction F: {F:.3f}")
print(f"Thin-shell estimate 3t/R: {thin:.3f}")
print(f"Second term -3(t/R)^2: {-3 * (t / R)**2:.3f}")
print(f"Third term (t/R)^3: {(t / R)**3:.3f}")
print(f"Depth for exactly two thirds: {t_two_thirds:.4f} nm")
print(f"Slope dF/dt: {slope:.2f} per nm")
for depth in (0.25, 0.35):
    print(f"F at depth {depth:.2f} nm: {shell_fraction(R, depth):.3f}")
for diameter in (1.0, 3.0, 5.0):
    print(f"F at diameter {diameter:.0f} nm: {shell_fraction(diameter / 2, t):.3f}")
print(f"Lattice cell edge: {cell:.3f} nm")
print(f"Close-packed layer spacing: {cell / np.sqrt(3):.3f} nm")
print(f"Nearest metal-metal distance: {cell / np.sqrt(2):.3f} nm")
print(f"Lattice cuts sampled: {len(counts)}")
print(f"Lattice mean atom number: {mean[0]:.1f}")
print(f"Lattice ratio of mean counts: {mean[1] / mean[0]:.3f}")
print(f"Same ratio at 20 per nm^3: {other[1] / other[0]:.3f}")
print(f"Single-particle standard deviation of F: {single.std():.3f}")
print(f"Single-particle F, lowest in these cuts: {single.min():.3f}")
print(f"Single-particle F, highest in these cuts: {single.max():.3f}")
print(f"Atoms lacking a metal neighbour, all: {exposed_all:.3f}")
print(f"Same, among near-surface atoms: {exposed_near:.3f}")
print(f"Same, among deep atoms: {exposed_deep:.3f}")
print(f"Outer oxygen edge: {oxygen_edge:.1f} nm; F: {F_oxygen:.3f}")
print(f"Ligand shell in diameter: {ligand_shell:.1f} nm; F: {F_ligand:.3f}")
print(f"Core diameter in that case: {2 * R_core:.1f} nm")
print(f"Radius spread: {sigma:.1f} nm; atom-weighted F: {F_spread:.3f}")
print(f"Equal-volume cube edge: {edge:.3f} nm; F: {F_cube:.3f}")
print("tests ok")
```

Running it gives:

```
Diameter: 2.0 nm; radius: 1.0 nm
Shell depth: 0.3 nm; deep radius: 0.7 nm
Metal density: 30 per nm^3
Sphere volume: 4.189 nm^3
Deep volume: 1.437 nm^3
Metal atoms, total: 125.7
Metal atoms, near surface: 82.6
Metal atoms, deep: 43.1
Deep fraction: 0.343
Near-surface fraction F: 0.657
Thin-shell estimate 3t/R: 0.900
Second term -3(t/R)^2: -0.270
Third term (t/R)^3: 0.027
Depth for exactly two thirds: 0.3066 nm
Slope dF/dt: 1.47 per nm
F at depth 0.25 nm: 0.578
F at depth 0.35 nm: 0.725
F at diameter 1 nm: 0.936
F at diameter 3 nm: 0.488
F at diameter 5 nm: 0.319
Lattice cell edge: 0.511 nm
Close-packed layer spacing: 0.295 nm
Nearest metal-metal distance: 0.361 nm
Lattice cuts sampled: 4000
Lattice mean atom number: 125.7
Lattice ratio of mean counts: 0.657
Same ratio at 20 per nm^3: 0.657
Single-particle standard deviation of F: 0.014
Single-particle F, lowest in these cuts: 0.612
Single-particle F, highest in these cuts: 0.704
Atoms lacking a metal neighbour, all: 0.713
Same, among near-surface atoms: 1.000
Same, among deep atoms: 0.163
Outer oxygen edge: 0.1 nm; F: 0.529
Ligand shell in diameter: 0.3 nm; F: 0.813
Core diameter in that case: 1.4 nm
Radius spread: 0.1 nm; atom-weighted F: 0.647
Equal-volume cube edge: 1.612 nm; F: 0.753
tests ok
```
